# Energy spectrum of sputtered atoms beyond a planar surface barrier

**Q:** An ion strikes a solid and sets many atoms moving, with all sorts of energies and directions. I doubt that the energies of the atoms leaving the surface can be predicted without following every collision.

**A:** Two pieces of information suffice: the flux of moving atoms arriving at the surface from inside, and the rule by which the surface lets them through. Let $E'$ be the kinetic energy inside and $\theta'$ the angle between the velocity and the outward normal. Define $\phi(E')$ as the number of atoms per unit time, energy and solid angle that cross unit area perpendicular to their motion. I assume

$$
\phi(E')=\frac{C}{E'^2},
$$

the same for all outward directions. The constant $C$ measures the strength of the cascade. Below, $E$ and $\theta$ are the energy and angle outside.

**Q:** That power law looks chosen for convenience. Where does it come from?

**A:** From the sharing of energy in collisions. Take a simple model: equal-mass hard spheres, target atoms at rest, a mean free path $\lambda$ independent of energy, and no energy spent on freeing an atom from its site. In a hard-sphere collision at energy $E_1$, the energy of either atom afterwards is uniformly distributed between 0 and $E_1$, the two energies adding up to $E_1$. Each atom therefore has probability density $1/E_1$, and the two together supply $2/E_1$ atoms per unit energy.

Let one primary atom start with energy $E_0$, and let $F(E')\,dE'$ be the mean number of later collisions made by atoms with energy in $dE'$. The primary's own first collision is not counted in $F$, but it supplies the source $2/E_0$. Since each atom produced goes on to collide,

$$
F(E')=\frac{2}{E_0}+2\int_{E'}^{E_0}\frac{F(E_1)}{E_1}\,dE_1 .
$$

Differentiation with respect to the lower limit gives

$$
\frac{dF}{dE'}=-\frac{2F}{E'},
$$

so $F=K/E'^2$. At $E'=E_0$ the integral vanishes and $F(E_0)=2/E_0$. Hence $K=2E_0$ and

$$
F(E')=\frac{2E_0}{E'^2}.
$$

**Q:** You have counted collisions, not a flux.

**A:** The mean free path connects them. If $n(E')$ is the number density of moving atoms per unit energy and $v'$ their speed, the collision rate per volume and energy is $nv'/\lambda$. With $q$ cascades started per volume and time, this rate is also $qF$. The flux summed over all directions is therefore

$$
nv'=q\lambda F=\frac{2qE_0\lambda}{E'^2}.
$$

If the directions are isotropic, division by $4\pi$ gives the flux per solid angle:

$$
\phi(E')=\frac{qE_0\lambda}{2\pi E'^2},
\qquad
C=\frac{qE_0\lambda}{2\pi}.
$$

Isotropy does not follow from the energy balance. It is a separate assumption. It holds in the bulk if the primaries themselves start in random directions. If they all start in one direction, the memory fades slowly. An atom leaving a collision at $E_1$ with energy $E_2$ moves at cosine $\sqrt{E_2/E_1}$ to the incoming direction, with random azimuth, so the mean cosines multiply along the chain to $\sqrt{E'/E_0}$. This is 0.08 at $E'=0.006E_0$ and still 0.32 at $E'=0.1E_0$. Using this bulk result at the surface also neglects the surface's effect on the cascade, since atoms that escape no longer feed it.

A random simulation of the energy sharing tests the collision law. Between $0.04E_0$ and $0.10E_0$, for example, it gives 30.04 collisions per primary, against $2(1/0.04-1/0.10)=30$ from the formula.

**Q:** Very well. But at the surface, should I not simply subtract the binding energy $U$ from every atom's energy?

**A:** The subtraction is right for atoms that leave, but not every atom with $E'>U$ leaves. A planar barrier has a potential that depends on depth alone. Its force points along the normal, so the velocity parallel to the surface is unchanged and the whole cost $U$ is paid by the normal motion:

$$
E\sin^2\theta=E'\sin^2\theta',
$$

$$
E\cos^2\theta=E'\cos^2\theta'-U.
$$

Adding the equations gives $E=E'-U$. The second has a solution with outward motion if

$$
E'\cos^2\theta'>U.
$$

Otherwise the atom is turned back. Calculated trajectories through a smooth potential step test this rule on both sides of the threshold, with normal energies of 3.9 and 4.1 eV for $U=4$ eV.

**Q:** Then I can replace $E'$ by $E+U$ in $\phi$ and be done.

**A:** Two geometrical factors would be missing. First, $\phi$ refers to an area perpendicular to the motion. A unit area of the surface presents the projected area $\cos\theta'$, so the crossing rate per surface area is

$$
\phi(E')\cos\theta'\,dE'\,d\Omega'.
$$

Second, refraction changes the solid angle occupied by a group of atoms. Let $\chi$ be the azimuth, which is unchanged. Then

$$
\cos\theta'\,d\Omega'
=\cos\theta'\sin\theta'\,d\theta'\,d\chi
=\tfrac12\,d(\sin^2\theta')\,d\chi .
$$

At fixed energy, $\sin^2\theta'=(E/E')\sin^2\theta$, and therefore

$$
\cos\theta'\,d\Omega'
=\frac{E}{E'}\,\tfrac12\,d(\sin^2\theta)\,d\chi
=\frac{E}{E'}\cos\theta\,d\Omega .
$$

**Q:** You held the energy fixed, yet $\theta'$ depends on both $E$ and $\theta$. Is a term lost?

**A:** No. Because $E'=E+U$ does not depend on $\theta$, we have $\partial E'/\partial\theta=0$. The Jacobian determinant of the change from $(E',\theta')$ to $(E,\theta)$ is

$$
\frac{\partial E'}{\partial E}\frac{\partial\theta'}{\partial\theta}
-\frac{\partial E'}{\partial\theta}\frac{\partial\theta'}{\partial E}
=\frac{\partial\theta'}{\partial\theta},
$$

since $\partial E'/\partial E=1$. The derivative of $\theta'$ with respect to $E$ drops out. Conservation of the number of transmitted atoms now gives the emitted current $J$ per surface area, energy and solid angle:

$$
J(E,\theta)
=\frac{C}{(E+U)^2}\,\frac{E}{E+U}\cos\theta
=\frac{CE\cos\theta}{(E+U)^3}.
$$

The outside angular distribution is a cosine law at each energy. Integration over the outward hemisphere uses

$$
\int_0^{2\pi}d\chi\int_0^{\pi/2}\cos\theta\sin\theta\,d\theta
=2\pi\cdot\frac12=\pi,
$$

so the emitted current per surface area and energy is

$$
Y(E)=\frac{\pi C E}{(E+U)^3}.
$$

This is the Thompson spectrum.

**Q:** I would trust the third power more if it could be obtained without transforming solid angles.

**A:** Count the atoms while they are still inside. With $\mu=\cos\theta'$, escape requires $\mu>\sqrt{U/E'}$. The escaping current at energy $E'$ is

$$
2\pi\phi(E')\int_{\sqrt{U/E'}}^1\mu\,d\mu
=\pi\phi(E')\left(1-\frac{U}{E'}\right).
$$

Set $E'=E+U$. The bracket becomes $E/(E+U)$, and $\phi$ becomes $C/(E+U)^2$. Their product gives the same $Y(E)$.

This count shows what each part does. Two powers of $E+U$ come from the internal flux. The factor $E/(E+U)$ is the fraction of outward-crossing atoms at that energy that lie inside the escape cone. If all atoms with $E'>U$ escaped after losing $U$, the spectrum would be $\pi C/(E+U)^2$, which falls steadily from $E=0$. The angular restriction holds back the remaining fraction, $U/(E+U)$, which approaches one as $E\to0$. This suppresses the slow end of the spectrum and creates the maximum.

**Q:** Where is that maximum?

**A:** Differentiate, writing both terms over the same denominator:

$$
\frac{dY}{dE}
=\pi C\left[\frac{1}{(E+U)^3}-\frac{3E}{(E+U)^4}\right]
=\pi C\,\frac{U-2E}{(E+U)^4}.
$$

The derivative is positive for $E<U/2$ and negative for $E>U/2$. There is one maximum, at

$$
E_{\mathrm{peak}}=\frac U2 .
$$

Its height is

$$
Y\!\left(\frac U2\right)
=\pi C\,\frac{U/2}{(3U/2)^3}
=\frac{4\pi C}{27U^2}.
$$

The strength $C$ changes the height but not the position. For $E\ll U$, the spectrum rises as $\pi CE/U^3$, because the solid angle of the escape cone grows in proportion to $E$ (its half-angle grows as $\sqrt{E/U}$). For $E\gg U$, it approaches $\pi C/E^2$, the internal law with a barrier too small to matter. If $U\to0$, the peak moves to zero energy and the total yield diverges, so the power law must then be cut off at low energy.

**Q:** Give me numbers. Symbols hide whether the peak is sharp.

**A:** Take round model parameters, not those of a named material: $U=4$ eV, $E_0=1000$ eV, $\lambda=0.25$ nm and $q=10^{26}$ m$^{-3}$ s$^{-1}$. Then

$$
C=\frac{10^{26}\times1000\times0.25\times10^{-9}}{2\pi}
=3.98\times10^{18}
$$

in units of eV m$^{-2}$ s$^{-1}$ sr$^{-1}$. The peak lies at $4/2=2$ eV, or $3.20\times10^{-19}$ J, and its height is

$$
\frac{4\pi(3.98\times10^{18})}{27\times4^2}
=1.16\times10^{17}\ \mathrm{m^{-2}\,s^{-1}\,eV^{-1}}.
$$

For the width, put $x=E/U$. The peak value of $x/(1+x)^3$ is $4/27$, so at half height

$$
\frac{x}{(1+x)^3}=\frac{2}{27}.
$$

Cross-multiplication and expansion give

$$
2x^3+6x^2-21x+2=0,
$$

which factors as

$$
(x-2)(2x^2+10x-1)=0.
$$

The positive roots are $x=2$ and $x=(3\sqrt3-5)/2\approx0.098$. The half-height energies are thus 8 eV and 0.39 eV, and the full width is 7.6 eV. The peak is broad and strongly lopsided.

At 100 eV the spectrum is $1.11\times10^{15}$ m$^{-2}$ s$^{-1}$ eV$^{-1}$. The limiting law $\pi C/E^2$ would give $1.25\times10^{15}$ in the same unit. The ratio is $(100/104)^3=0.89$, so even at $E=25U$ the barrier lowers the spectrum by 11% relative to that limit. These values assume isotropy. For primaries directed into the solid, $\sqrt{E'/E_0}$ is about 0.3 at this energy, and the outward flux is several times smaller.

**Q:** With such a long tail, is 2 eV a typical emitted energy?

**A:** It is the most probable energy per unit energy interval, but most atoms leave with more. To find the number emitted below $E$, substitute $s=E_1+U$, where $E_1$ is the integration energy:

$$
\int_0^E Y(E_1)\,dE_1
=\pi C\int_U^{E+U}\left(\frac1{s^2}-\frac{U}{s^3}\right)ds .
$$

The antiderivative is $-1/s+U/(2s^2)$. Inserting the limits gives

$$
\pi C\left[\frac1{2U}-\frac1{E+U}+\frac{U}{2(E+U)^2}\right]
=\frac{\pi C}{2U}\left(\frac{E}{E+U}\right)^2,
$$

because the numerator over the common denominator is $(E+U)^2-2U(E+U)+U^2=E^2$.

As $E\to\infty$, the total emitted flux is $\pi C/(2U)$. In the example this is $1.56\times10^{18}$ m$^{-2}$ s$^{-1}$, a value for the isotropic bulk flux. The same hard-sphere cascade in a half-space, where escaped atoms are lost, emits about four fifths of it for randomly directed primaries, with the peak still near $U/2$. For primaries along the inward normal it emits about a quarter, with the peak near 1.75 eV. The absolute rate is thus far less secure than the peak position. The outward crossing rate of all atoms with $E'>U$ is

$$
\int_U^\infty\frac{\pi C}{E'^2}\,dE'=\frac{\pi C}{U},
$$

so half of them escape. A random sample of internal atoms gives 0.501.

The median follows from $[E/(E+U)]^2=1/2$. Taking the positive root,

$$
\frac{E}{E+U}=\frac1{\sqrt2}
\quad\Longrightarrow\quad
E=\frac{U}{\sqrt2-1}=(1+\sqrt2)U .
$$

This is 9.7 eV here, nearly five times the peak energy.

**Q:** And the mean energy?

**A:** With an unlimited $E'^{-2}$ law it is infinite. At large $E$, the integrand $EY(E)$ falls as $1/E$, whose integral grows logarithmically. A real cascade has a largest energy, so cut the internal flux off at $E'=E_0$ and let $r=E_0/U$. The largest outside energy is then $E_0-U$, and the cumulative formula gives the emitted flux

$$
\frac{\pi C}{2U}\left(1-\frac1r\right)^2 .
$$

The corresponding energy flux is

$$
\pi C\int_U^{E_0}\frac{(s-U)^2}{s^3}\,ds
=\pi C\int_U^{E_0}\left(\frac1s-\frac{2U}{s^2}+\frac{U^2}{s^3}\right)ds .
$$

The three terms integrate to $\ln r$, $2/r-2$ and $1/2-1/(2r^2)$. Dividing their sum by the number flux gives

$$
\langle E\rangle
=2U\,\frac{\ln r-\frac32+\frac2r-\frac1{2r^2}}{(1-1/r)^2}.
$$

For $r=250$, the numerator is $5.521-1.500+0.008=4.029$ to this accuracy, while the denominator is 0.992. Hence $\langle E\rangle=8\times4.029/0.992\approx32$ eV. The cutoff reduces the number of emitted atoms by 0.8% relative to the unlimited law, yet it decides the mean. Raising it tenfold moves the mean to about 51 eV.

The sharp cutoff is itself crude. It leaves out the primaries that have not yet collided, which $F$ does not count, and the flux near $E_0$ need not be isotropic. The mean is therefore a less secure prediction than the peak.

**Q:** Suppose I had taken the density of moving atoms, rather than their flux, to vary as $E'^{-2}$. Would it matter?

**A:** Yes. Flux is speed times density, and speed varies as $E'^{1/2}$, so your flux would vary as $E'^{-3/2}$. For a general flux $C_nE'^{-n}$, the same escape fraction gives

$$
Y_n(E)=\frac{\pi C_nE}{(E+U)^{n+1}},
$$

$$
\frac{dY_n}{dE}
=\pi C_n\,\frac{U-nE}{(E+U)^{n+2}}.
$$

For $n>0$ the maximum is at $U/n$, while a finite total yield without an upper cutoff requires $n>1$. Your density law has $n=3/2$ and puts the peak at $2U/3=2.7$ eV instead of 2 eV. A steeper flux with $n=5/2$ puts it at 1.6 eV.

**Q:** If a detector finds the maximum at another energy, has the $E'^{-2}$ law failed?

**A:** First ask what the detector records. $Y(E)$ is a current per unit energy. A detector that responds to the number density outside sees slow atoms for longer. Since current through the surface equals density times normal speed, the density per energy and solid angle is $J/(v\cos\theta)$. With $v\propto E^{1/2}$, its integral over the hemisphere varies as

$$
N(E)\propto\frac{E^{1/2}}{(E+U)^3}.
$$

Setting the derivative of its logarithm to zero gives

$$
\frac1{2E}=\frac3{E+U}
\quad\Longrightarrow\quad
E=\frac U5=0.8\ \mathrm{eV}.
$$

A current sorted by speed is different again. For atomic mass $m$, $dE=mv\,dv$, so the current per unit speed is

$$
Y(E)\,mv\propto\frac{E^{3/2}}{(E+U)^3}.
$$

Its maximum obeys $3/(2E)=3/(E+U)$, which gives $E=U=4$ eV. These maxima describe the same atoms.

**Q:** And if the detector does measure current per energy, but the maximum is still not at $U/2$?

**A:** Check the instrument first. An error in its energy scale moves the maximum, and so can limited energy resolution, because blurring a lopsided spectrum can shift its peak. Check also the value taken for $U$. If none of these explains the difference, at least one physical assumption needs attention. The flux may not be isotropic within the escape cone, or its exponent may differ from 2 for internal energies just above $U$, which feed the peak. The exponent does change, for example, if collisions also spend energy on freeing atoms from their sites, a cost the simple cascade model leaves out. A cost of 4 eV per recoil moves the peak of the example to about 3 eV. The exponent also changes because the mean free path of real atoms grows with energy. Since $\phi\propto\lambda F$, a law $\lambda\propto E'^{\,p}$ gives $n=2-p$ and a peak at $U/(2-p)$. A hard-core radius taken from an exponential repulsion gives $p\approx0.2$ to $0.3$ near the peak, which then lies at about 2.3 eV. The surface may not act as one planar barrier of fixed height. At high fluence, bombardment can alter the surface and hence $U$. If moving atoms become so numerous that they often strike one another, the assumption of targets at rest fails too. A change in the number of cascades alone alters $C$ and leaves the peak where it was.

The numerical output below gives the spectrum at further energies.

## Table of computed values

```
Barrier U: 4.000 eV
Primary energy and cutoff E0: 1000.0 eV
Mean free path: 0.250 nm
Cascade rate q: 1.0000e+26 m^-3 s^-1
Flux strength C: 3.97887e+18 eV m^-2 s^-1 sr^-1
Cascade collisions per primary, excluding its first collision:
  E/E0 0.02 to 0.04: sampled 50.008, formula 50.000 (dimensionless)
  E/E0 0.04 to 0.10: sampled 30.035, formula 30.000 (dimensionless)
  E/E0 0.10 to 0.50: sampled 16.003, formula 16.000 (dimensionless)
  E/E0 0.50 to 1.00: sampled 2.009, formula 2.000 (dimensionless)
Sampled escape fraction for E_int > U: 0.5009
Emitted spectrum Y(E):
  E = 0.5 eV: 6.85871e+16 m^-2 s^-1 eV^-1
  E = 1.0 eV: 1.00000e+17 m^-2 s^-1 eV^-1
  E = 2.0 eV: 1.15741e+17 m^-2 s^-1 eV^-1
  E = 4.0 eV: 9.76562e+16 m^-2 s^-1 eV^-1
  E = 8.0 eV: 5.78704e+16 m^-2 s^-1 eV^-1
  E = 20.0 eV: 1.80845e+16 m^-2 s^-1 eV^-1
  E = 100.0 eV: 1.11125e+15 m^-2 s^-1 eV^-1
Peak energy: 2.0000 eV
Peak energy converted: 3.2044e-19 J
Peak height: 1.15741e+17 m^-2 s^-1 eV^-1
Lower half-maximum energy: 0.3923 eV
Upper half-maximum energy: 8.0000 eV
Full width at half maximum: 7.6077 eV
Median emitted energy, no cutoff: 9.6569 eV
Outward crossing rate for E_int > U: 3.12500e+18 m^-2 s^-1
Total emitted flux, no cutoff: 1.56250e+18 m^-2 s^-1
Total emitted flux, cutoff E0: 1.55003e+18 m^-2 s^-1
Cutoff yield factor: 0.992016 (dimensionless)
Mean emitted energy, cutoff E0: 32.4951 eV
Mean emitted energy, cutoff 10 E0, same C: 50.6393 eV
Peak for internal flux exponent 1.5: 2.6667 eV
Peak for internal flux exponent 2.5: 1.6000 eV
Peak of external density per energy: 0.8000 eV
Energy at peak of current per speed: 4.0000 eV
```
